# Metropolis and heat-bath hopping: same occupations, different diffusivities: verification in Python

```python
"""
Result under test: one particle on a chain with site energies 0 (A), Delta (B).
Metropolis and pairwise heat-bath rates share Boltzmann occupations, but
  D_metropolis = 2 a^2 nu/(1+e^x),  D_heat = D_metropolis/(1+e^-x),
where x = Delta/kT, a = site spacing, nu = rate constant per direction.
Energies are in eV. Dimensionless diffusivities are in units of a^2 nu.
The example uses rough values in the regime of interstitial O2 in SiO2.
"""
import numpy as np
from scipy.constants import Boltzmann, Planck, elementary_charge
from scipy.linalg import expm

K_EV = Boltzmann / elementary_charge
H_EV = Planck / elementary_charge


def metropolis(start, end, kT):
    return np.minimum(1.0, np.exp(-(end - start) / kT))


def heat_bath(start, end, kT):
    return 1.0 / (1.0 + np.exp((end - start) / kT))


def saddle_rule(saddle):
    """Transition-state rate through a saddle of given energy."""
    return lambda start, end, kT: np.exp(-(saddle - start) / kT)


def hop_rates(rule, energies, kT):
    """Rates over each bond, rightward and leftward, on a periodic cell."""
    right = np.roll(energies, -1)
    return rule(energies, right, kT), rule(right, energies, kT)


def generator(forward, backward, q=0.0):
    """Master-equation matrix; q is wave number times site spacing."""
    n = len(forward)
    matrix = np.zeros((n, n), dtype=complex)
    for i in range(n):
        j = (i + 1) % n
        matrix[j, i] += forward[i] * np.exp(-1j * q)
        matrix[i, i] -= forward[i]
        matrix[i, j] += backward[i] * np.exp(1j * q)
        matrix[j, j] -= backward[i]
    return matrix


def spectral_diffusivity(forward, backward):
    """Long-wave decay rate divided by q squared."""
    q = 2e-3
    eigenvalues = np.linalg.eigvals(generator(forward, backward, q))
    return -np.max(eigenvalues.real) / q**2


def series_diffusivity(energies, forward, kT):
    """Constant-current formula for a chain obeying detailed balance."""
    weight = np.exp(-energies / kT)
    return 1.0 / (np.mean(weight) * np.mean(1.0 / (weight * forward)))


def stationary(forward, backward):
    values, vectors = np.linalg.eig(generator(forward, backward).real)
    vector = vectors[:, np.argmin(abs(values))].real
    return vector / vector.sum()


def propagated_diffusivity(rule, energies, kT, p_a):
    """Mean-square displacement from the master equation on a long chain."""
    n, middle, time = 161, 80, 20.0
    chain = np.resize(energies, n)
    forward, backward = hop_rates(rule, chain, kT)
    forward[-1] = backward[-1] = 0.0
    propagator = expm(generator(forward, backward).real * time)
    sites = np.arange(n)
    msd = 0.0
    for start, weight in ((middle, p_a), (middle + 1, 1.0 - p_a)):
        msd += weight * np.sum((sites - start)**2 * propagator[:, start])
    return msd / (2.0 * time)


def monte_carlo(rule, delta, kT, seed):
    """Trial moves: random direction, then accept with the rule's value."""
    rng = np.random.default_rng(seed)
    walkers, burn, trials = 40000, 100, 300
    position = rng.integers(0, 2, walkers)
    accept_up = float(rule(0.0, delta, kT))
    accept_down = float(rule(delta, 0.0, kT))
    for trial in range(burn + trials):
        if trial == burn:
            origin = position.copy()
        chance = np.where(position % 2 == 0, accept_up, accept_down)
        accepted = rng.random(walkers) < chance
        direction = 2 * rng.integers(0, 2, walkers) - 1
        position = position + accepted * direction
    return np.mean(position % 2), np.mean((position - origin)**2) / trials


def apparent_energy(rule, energies, kT):
    """Finite-difference slope -d ln D / d(1/kT), at constant nu."""
    step = 1e-3
    logs = []
    for factor in (1.0 + step, 1.0 - step):
        rates = hop_rates(rule, energies, kT / factor)
        logs.append(np.log(spectral_diffusivity(*rates)))
    return -(logs[0] - logs[1]) / (2.0 * step) * kT


# Rough inputs for the worked example
spacing_nm, nu, delta, temperature = 0.5, 1e12, 0.20, 1200.0
saddle, spread, concentration = 1.20, 0.05, 5e16
kT = K_EV * temperature
x = delta / kT
energies = np.array([0.0, delta])
unit_D = (spacing_nm * 1e-7)**2 * nu
p_a = 1.0 / (1.0 + np.exp(-x))
p_b = 1.0 - p_a


def formula_metropolis(y):
    return 2.0 / (1.0 + np.exp(y))


def formula_heat(y):
    return 2.0 / ((1.0 + np.exp(y)) * (1.0 + np.exp(-y)))


print(f"site spacing: {spacing_nm:.2f} nm; rate constant nu: {nu:.1e} 1/s")
print(f"Delta: {delta:.2f} eV; temperature: {temperature:.0f} K")
print(f"kT: {kT:.5f} eV; x = Delta/kT: {x:.4f}; exp(-x): {np.exp(-x):.4f}")

# Equilibrium and diffusion by independent numerical routes
rules = (("Metropolis", metropolis, formula_metropolis, 11),
         ("heat bath", heat_bath, formula_heat, 23))
for name, rule, formula, seed in rules:
    ring = np.tile(energies, 6)
    population = stationary(*hop_rates(rule, ring, kT))
    boltzmann = np.exp(-ring / kT)
    assert np.allclose(population, boltzmann / boltzmann.sum(), atol=1e-10)
    numerical = spectral_diffusivity(*hop_rates(rule, energies, kT))
    assert np.isclose(numerical, formula(x), rtol=1e-5)
    propagated = propagated_diffusivity(rule, energies, kT, p_a)
    assert np.isclose(propagated, formula(x), rtol=1e-8)
    # One trial lasts 1/(2 nu), so its mean-square step is D in these units.
    mc_b, mc_step = monte_carlo(rule, delta, kT, seed)
    assert abs(mc_b - p_b) < 0.009      # over five standard errors
    assert abs(mc_step / formula(x) - 1.0) < 0.04
    up, down = rule(0.0, delta, kT), rule(delta, 0.0, kT)
    print(f"{name}: A share {population[::2].sum():.4f}, "
          f"B share {population[1::2].sum():.4f}")
    print(f"{name}: rate A to B {up*nu:.4e}, B to A {down*nu:.4e} 1/s")
    print(f"{name}: D = {numerical:.5f} a^2 nu = {numerical*unit_D:.4e} cm2/s")
    print(f"{name}: Monte Carlo B share {mc_b:.4f}, "
          f"square step per trial {mc_step:.4f} a^2")

# Temperature dependence of the ratio
ratios = {}
for T in (600.0, 900.0, 1200.0, 1500.0):
    thermal = K_EV * T
    dm = spectral_diffusivity(*hop_rates(metropolis, energies, thermal))
    dh = spectral_diffusivity(*hop_rates(heat_bath, energies, thermal))
    ratios[T] = dm / dh
    assert np.isclose(ratios[T], 1.0 + np.exp(-delta / thermal), rtol=1e-5)
    print(f"{T:.0f} K: D Metropolis {dm*unit_D:.4e}, heat bath "
          f"{dh*unit_D:.4e} cm2/s, ratio {ratios[T]:.4f}")
for thermal, limit in ((1000.0 * delta, 2.0), (delta / 10.0, 1.0)):
    dm = spectral_diffusivity(*hop_rates(metropolis, energies, thermal))
    dh = spectral_diffusivity(*hop_rates(heat_bath, energies, thermal))
    assert abs(dm / dh - limit) < 2e-3
calibration = ratios[1200.0] / ratios[600.0]
print("heat-bath clock matched at 1200 K, used at 600 K:")
print(f"  heat-bath D / Metropolis D = {calibration:.4f}")

# Generators are proportional only if |energy step| is equal on all bonds
gm = generator(*hop_rates(metropolis, np.tile(energies, 6), kT))
gh = generator(*hop_rates(heat_bath, np.tile(energies, 6), kT))
assert np.allclose(gm, (1.0 + np.exp(-x)) * gh, atol=1e-12)
three = np.array([0.0, 0.05, 0.20])
branch, three_D = [], []
three_rates = []
for rule in (metropolis, heat_bath):
    forward, backward = hop_rates(rule, three, kT)
    three_rates.append(np.concatenate((forward, backward)))
    branch.append(forward[1] / (forward[1] + backward[0]))
    exact = spectral_diffusivity(forward, backward)
    assert np.isclose(exact, series_diffusivity(three, forward, kT), rtol=1e-5)
    population = stationary(forward, backward)
    weight = np.exp(-three / kT)
    assert np.allclose(population, weight / weight.sum(), atol=1e-10)
    three_D.append(exact)
bond_factor = three_rates[1] / three_rates[0]
assert np.ptp(bond_factor) > 0.1 and abs(branch[0] - branch[1]) > 0.02
print("three-level chain energies: " +
      ", ".join(f"{energy:.2f}" for energy in three) + " eV")
print(f"  heat-bath/Metropolis rate factor: {bond_factor.min():.4f} "
      f"to {bond_factor.max():.4f}")
print(f"  upward branch from middle level: Metropolis {branch[0]:.4f}, "
      f"heat bath {branch[1]:.4f}")
print(f"  D ratio Metropolis/heat bath: {three_D[0]/three_D[1]:.4f}")

# Apparent activation energies and equivalent saddles
slope_m = apparent_energy(metropolis, energies, kT)
slope_h = apparent_energy(heat_bath, energies, kT)
slope_s = apparent_energy(saddle_rule(saddle), energies, kT)
assert abs(slope_m - delta * p_a) < 1e-5
assert abs(slope_h - delta * (p_a - p_b)) < 1e-5
assert abs(slope_s - (saddle - delta * p_b)) < 1e-5
extra = kT * np.log(1.0 + np.exp(-x))
for rule, height in ((metropolis, delta), (heat_bath, delta + extra)):
    actual = hop_rates(rule, energies, kT)
    equivalent = hop_rates(saddle_rule(height), energies, kT)
    assert np.allclose(actual, equivalent, rtol=1e-12)
print(f"apparent energy: Metropolis {slope_m:.4f}, heat bath {slope_h:.4f} eV")
print(f"heat-bath equivalent saddle above B: {extra:.5f} eV")

# Size of the missing saddle
rates_s = hop_rates(saddle_rule(saddle), energies, kT)
D_saddle = spectral_diffusivity(*rates_s)
expected = 2.0 * np.exp(-saddle / kT) / (1.0 + np.exp(-x))
assert np.isclose(D_saddle, expected, rtol=1e-5)
print(f"real saddle above A: {saddle:.2f} eV; above B: {saddle-delta:.2f} eV")
print(f"D with saddle: {D_saddle*unit_D:.3e} cm2/s; "
      f"apparent energy {slope_s:.4f} eV")
print(f"D with saddle / D Metropolis: {D_saddle/formula_metropolis(x):.3e}")

# Series formula with random saddles, then size of energetic disorder
rng = np.random.default_rng(47)
small_E = rng.normal(0.0, spread, 5)
small_S = saddle + rng.normal(0.0, spread, 5)
small_f = np.exp(-(small_S - small_E) / kT)
small_b = np.exp(-(small_S - np.roll(small_E, -1)) / kT)
assert np.isclose(spectral_diffusivity(small_f, small_b),
                  series_diffusivity(small_E, small_f, kT), rtol=1e-4)
n_sites = 200000
ordered = np.tile(energies, n_sites // 2)
disordered = ordered + rng.normal(0.0, spread, n_sites)
print(f"random energy spread (standard deviation): {spread:.2f} eV")
for name, rule, formula, _ in rules:
    forward, _ = hop_rates(rule, disordered, kT)
    factor = series_diffusivity(disordered, forward, kT) / formula(x)
    print(f"  random site energies, {name}: D changes by factor {factor:.3f}")
random_saddle = saddle + rng.normal(0.0, spread, n_sites)
forward = np.exp(-(random_saddle - ordered) / kT)
factor = series_diffusivity(ordered, forward, kT) / D_saddle
assert abs(factor / np.exp(-spread**2 / (2.0 * kT**2)) - 1.0) < 0.01
print(f"  random saddles, fixed sites: D changes by factor {factor:.3f}")

# Size of blocking and leading tunnelling correction
site_density = 1.0 / (spacing_nm * 1e-7)**3
blocked = 2.0 * p_a * concentration / site_density
tunnelling = (H_EV * nu / kT)**2 / 24.0
assert blocked < 1e-3 and tunnelling < 1e-3
print(f"rough O2 concentration: {concentration:.1e} cm^-3; "
      f"site density: {site_density:.1e} cm^-3")
print(f"occupied fraction of A sites: {blocked:.2e}")
print(f"leading relative tunnelling correction (saddle frequency = nu): "
      f"{tunnelling:.2e}")
print("done: every assertion held")
```

Output:

```
site spacing: 0.50 nm; rate constant nu: 1.0e+12 1/s
Delta: 0.20 eV; temperature: 1200 K
kT: 0.10341 eV; x = Delta/kT: 1.9341; exp(-x): 0.1446
Metropolis: A share 0.8737, B share 0.1263
Metropolis: rate A to B 1.4456e+11, B to A 1.0000e+12 1/s
Metropolis: D = 0.25260 a^2 nu = 6.3149e-04 cm2/s
Metropolis: Monte Carlo B share 0.1272, square step per trial 0.2562 a^2
heat bath: A share 0.8737, B share 0.1263
heat bath: rate A to B 1.2630e+11, B to A 8.7370e+11 1/s
heat bath: D = 0.22069 a^2 nu = 5.5174e-04 cm2/s
heat bath: Monte Carlo B share 0.1278, square step per trial 0.2217 a^2
600 K: D Metropolis 1.0234e-04, heat bath 1.0025e-04 cm2/s, ratio 1.0209
900 K: D Metropolis 3.5258e-04, heat bath 3.2772e-04 cm2/s, ratio 1.0759
1200 K: D Metropolis 6.3149e-04, heat bath 5.5174e-04 cm2/s, ratio 1.1446
1500 K: D Metropolis 8.7740e-04, heat bath 7.2344e-04 cm2/s, ratio 1.2128
heat-bath clock matched at 1200 K, used at 600 K:
  heat-bath D / Metropolis D = 1.1211
three-level chain energies: 0.00, 0.05, 0.20 eV
  heat-bath/Metropolis rate factor: 0.6186 to 0.8737
  upward branch from middle level: Metropolis 0.1899, heat bath 0.2349
  D ratio Metropolis/heat bath: 1.2343
apparent energy: Metropolis 0.1747, heat bath 0.1495 eV
heat-bath equivalent saddle above B: 0.01396 eV
real saddle above A: 1.20 eV; above B: 1.00 eV
D with saddle: 3.986e-08 cm2/s; apparent energy 1.1747 eV
D with saddle / D Metropolis: 6.312e-05
random energy spread (standard deviation): 0.05 eV
  random site energies, Metropolis: D changes by factor 0.790
  random site energies, heat bath: D changes by factor 0.791
  random saddles, fixed sites: D changes by factor 0.892
rough O2 concentration: 5.0e+16 cm^-3; site density: 8.0e+21 cm^-3
occupied fraction of A sites: 1.09e-05
leading relative tunnelling correction (saddle frequency = nu): 6.66e-05
done: every assertion held
```
